# The constrained-DFT coupling: derivation, symmetrisation and orthogonalisation

Take the anion F$_2^-$ at a bond length of 4 bohr in an axial field of $0.01$ a.u. ($5\times10^{9}$ V/m, a drop of 1.1 eV across the bond) and build two unrestricted Hartree–Fock determinants, $a$ with the extra electron held on atom A and $b$ with it held on atom B. The constrained-DFT rule $H_{ab}=F_bS_{ab}-V_bW_{ab}$ gives $-20.577683$ Ha, and with the labels exchanged it gives $H_{ba}=-20.577633$ Ha. The Hamiltonian between these real determinants has one off-diagonal element, $-20.584176$ Ha. The two versions of the rule differ by $5\times10^{-5}$ Ha, yet both miss the true element by $6.5\times10^{-3}$ Ha, which moves the orthogonalised coupling from $-1.62$ eV to $-1.44$ eV. These numbers are for the 6-31G basis; section 9 gives their shift with diffuse functions.

Hartree atomic units are used. States are real and normalised, with the sign of $a$ chosen so that $S\equiv\langle a|b\rangle>0$. One spin-free one-body operator $\hat W$, the weight, measures where the charge sits. State $x=a,b$ obeys $\langle x|\hat W|x\rangle=N_x$ with $N_a>N_b$, has energy $E_x$ and multiplier $V_x$, and $F_x=E_x+V_xN_x$.

## 1. One electron on two sites

Let the sites be orthonormal, $H=-\tau\sigma_x$ with $\tau>0$, and $W=\sigma_z$. Minimising $\langle H\rangle$ at fixed $\langle W\rangle$ with a multiplier $V$ means finding the ground state of $-\tau\sigma_x+V\sigma_z$. Write it as $(\cos\phi,\sin\phi)$. Then $N=\cos2\phi$ and $E=-\tau\sin2\phi$. Stationarity of $E+VN$ in $\phi$ gives $-2\tau\cos2\phi-2V\sin2\phi=0$, so

$$V=-\tau\cot2\phi,\qquad F=E+VN=-\tau\,\frac{\sin^22\phi+\cos^22\phi}{\sin2\phi}=-\frac{\tau}{\sin2\phi}.$$

For two such states put $\Sigma=\phi_a+\phi_b$ and $\delta=\phi_a-\phi_b$. Direct multiplication gives $S=\cos\delta$, $W_{ab}=\cos\Sigma$ and $\langle a|H|b\rangle=-\tau\sin\Sigma$. Since $\delta=\Sigma-2\phi_b$, $\cos\delta=\cos\Sigma\cos2\phi_b+\sin\Sigma\sin2\phi_b$, and

$$F_bS-V_bW_{ab}=-\tau\,\frac{\cos\delta-\cos2\phi_b\cos\Sigma}{\sin2\phi_b}=-\tau\sin\Sigma .$$

The rule reproduces the matrix element, and it is symmetric in $a$ and $b$. Sections 4 and 6 to 8 return to this model.

## 2. Interacting constrained states

For many electrons, vary $\langle\Psi|\hat H|\Psi\rangle+V(\langle\Psi|\hat W|\Psi\rangle-N)-F(\langle\Psi|\Psi\rangle-1)$ freely in $\Psi$. The result is

$$(\hat H+V_x\hat W)\Psi_x=F_x\Psi_x ,$$

and its expectation value shows that the eigenvalue is $E_x+V_xN_x$. Assume a non-degenerate ground state for every $V$ between $V_a$ and $V_b$. The Hellmann–Feynman theorem gives $dF/dV=N$, and from $E=F-VN$ follows $dE=N\,dV-V\,dN-N\,dV$, that is $dE/dN=-V$.

Project the equation for $b$ on $\Psi_a$, and that for $a$ on $\Psi_b$:

$$H_{ab}=F_bS-V_bW_{ab},\qquad H_{ba}=F_aS-V_aW_{ab}.$$

No approximation has entered. Both sides are $\langle a|\hat H|b\rangle$, so their difference vanishes, and with $F_b-F_a=\int N\,dV$,

$$\frac{W_{ab}}{S}=\frac{F_b-F_a}{V_b-V_a}=\frac{1}{V_b-V_a}\int_{V_a}^{V_b}N(V)\,dV .$$

Replacing $\hat W$ by $\alpha\hat W+\beta$ sends $V\to V/\alpha$, $F\to F+V\beta/\alpha$ and $W_{ab}\to\alpha W_{ab}+\beta S$. The two terms $V\beta S/\alpha$ cancel, so $H_{ab}$ does not depend on the scale or origin of the weight.

**A four-site chain.** Take site energies $(0,\,0.03,\,0.05,\,0.02)$, hoppings $-0.10,\,-0.04,\,-0.14$ along the chain, on-site repulsion $0.20\,n_{i\uparrow}n_{i\downarrow}$ and neighbour repulsion $0.05\,n_in_{i+1}$, all in Ha, with two up electrons and one down, which gives $6\times4=24$ states. Let $\hat W=n_1+n_2-n_3-n_4$, $N_a=0.9$, $N_b=-0.8$. Full diagonalisation of $\hat H+V\hat W$ with a root search in $V$ gives $V_a=-0.049130$, $V_b=0.017542$, $E_a=-0.159874$, $E_b=-0.178991$, $F_a=-0.204091$, $F_b=-0.193025$, $S=0.493679$, $W_{ab}=0.081942$. Then

$$F_bS-V_bW_{ab}=-0.09529-0.00144=-0.09673,\qquad F_aS-V_aW_{ab}=-0.10076+0.00403=-0.09673,$$

and the element taken from the eigenvectors is $-0.096730$. Also $(F_b-F_a)/(V_b-V_a)=0.011066/0.066672=0.1660$, while $W_{ab}/S$ and the mean of $N(V)$ by quadrature are both $0.165982$.

## 3. Overlap and weight between determinants

Constrained DFT does not supply $\Psi_x$. It supplies $E_x$, $V_x$ and a determinant $\Phi_x$, and $S$ and $W_{ab}$ are evaluated with the determinants. In an orthonormal spin-orbital basis let the columns of $O_x$ be the occupied orbitals and those of $U_b$ the virtual orbitals of $b$. Define $M=O_a^{T}O_b$, assumed invertible, and $t=M^{-1}O_a^{T}U_b$. Completeness, $O_bO_b^T+U_bU_b^T=1$, gives

$$O_a=O_bM^T+U_bU_b^TO_a=(O_b+U_bt^T)\,M^T .$$

Mixing occupied orbitals with a matrix multiplies a determinant by the determinant of that matrix. With $c_i^\dagger$ and $c_p^\dagger$ creating occupied and virtual orbitals of $b$,

$$\Phi_a=\det M\,\prod_i\Big(c_i^\dagger+\sum_pt_{ip}c_p^\dagger\Big)|0\rangle .$$

Expand the product. The term with no $t$ shows $S=\det M$. Let $\Phi_i^p=c_p^\dagger c_i\Phi_b$ and $\Phi_{ij}^{pq}=c_p^\dagger c_i\,c_q^\dagger c_j\Phi_b$, which replace orbitals in place. The coefficient of $\Phi_i^p$ is $S\,t_{ip}$. That of $\Phi_{ij}^{pq}$ is $S(t_{ip}t_{jq}-t_{iq}t_{jp})$, because $i\to q,\ j\to p$ yields the same determinant with opposite sign.

A one-body operator acting on $\Phi_b$ reaches $\Phi_b$, with amplitude $\sum_iW_{ii}=N_b$, and the singles, with amplitude $W_{pi}$. Hence

$$W_{ab}=S\Big(N_b+\sum_{ip}t_{ip}W_{pi}\Big)=S\,\mathrm{tr}(WP),\qquad P=O_bO_b^T+O_b\,t\,U_b^T=O_bM^{-1}O_a^T .$$

The last equality follows from $O_a^T=M(O_b^T+tU_b^T)$. For spin-unmixed orbitals $M$ is block diagonal, so $S$ is a product and the trace a sum over the two spins. If $S\to0$, $P$ diverges but $SM^{-1}$, the adjugate of $M$, stays finite.

## 4. What the rule computes for determinants

Let the energy be any function $E[D]$ of the density matrix $D=OO^T$, Kohn–Sham or Hartree–Fock, with $f=\partial E/\partial D$. The change $\varphi_i\to\varphi_i+\kappa\varphi_p$ alters $E$ by $2\kappa f_{pi}$ and $N$ by $2\kappa W_{pi}$. Stationarity of $E+V(\mathrm{tr}\,WD-N)$ is therefore the constrained Brillouin condition

$$f^{\,b}_{pi}=-V_bW_{pi}.$$

It also gives $dE=-V\,dN$ along a smooth family of solutions. Let $\hat h_b$ be the one-body operator with matrix $f^{\,b}$. The one-body rule of section 3 applied to it reads

$$\langle a|\hat h_b|b\rangle-\langle b|\hat h_b|b\rangle S=S\sum_{ip}t_{ip}f^{\,b}_{pi}=-V_b(W_{ab}-N_bS).$$

Add $E_bS$ to both sides and use $F_b=E_b+V_bN_b$:

$$F_bS-V_bW_{ab}=\langle a|\hat h_b|b\rangle+\big(E_b-\langle b|\hat h_b|b\rangle\big)S .$$

With determinants the rule is the matrix element of the mean-field operator of the ket, shifted so that its diagonal element is $E_b$. The exchanged rule uses $\hat h_a$, a different operator, so without a symmetry such as that of section 8 the two need not agree. Without interaction $\hat h_a=\hat h_b=\hat H$, the shift vanishes and the rule is $\langle a|\hat H|b\rangle$; section 1 is an instance.

In Hartree–Fock, where $E=\langle\Phi|\hat H|\Phi\rangle$, the error has a closed form. Insert all excitations of $\Phi_b$ between $\langle\Phi_a|$ and $\hat H|\Phi_b\rangle$. A two-body operator changes at most two orbitals, so three groups survive.

The reference contributes $E_bS$.

For singles, the rotation above turns $\Phi_b$ into $\Phi_b+\kappa\Phi_i^p$, which changes $E$ by $2\kappa\langle\Phi_i^p|\hat H|\Phi_b\rangle$. That element is thus $f^{\,b}_{pi}$, and the singles sum to $-V_b(W_{ab}-N_bS)$.

For doubles, use $\tfrac12\sum(pq|rs)\,c_p^\dagger c_r^\dagger c_sc_q$ with $(pq|rs)=\iint\varphi_p(1)\varphi_q(1)\,r_{12}^{-1}\varphi_r(2)\varphi_s(2)$, spin included. Anticommutation gives $\Phi_{ij}^{pq}=c_p^\dagger c_q^\dagger c_jc_i\Phi_b$. Four terms produce this string: $(pi|qj)$ and $(qj|pi)$ with plus sign, $(pj|qi)$ and $(qi|pj)$ with minus sign. The element is $(pi|qj)-(pj|qi)$. Both it and the coefficient are antisymmetric in $i,j$ and in $p,q$, so the sum over $i<j,\ p<q$ is a quarter of the free sum, and the two products of $t$ contribute equally:

$$D_{ab}=\frac S2\sum_{ijpq}t_{ip}t_{jq}\big[(pi|qj)-(pj|qi)\big].$$

Reference and singles add up to the rule, so

$$\langle\Phi_a|\hat H|\Phi_b\rangle=F_bS-V_bW_{ab}+D_{ab}.$$

The limit: if $a$ and $b$ differ in one occupied orbital, $t$ has rank one, every minor $t_{ip}t_{jq}-t_{iq}t_{jp}$ is zero and $D_{ab}=0$. A nonzero $D_{ab}$ needs the other orbitals, the spectators of the transfer, to relax as well.

In the chain, constrained unrestricted Hartree–Fock gives $V_a=-0.050275$, $V_b=0.015898$, $F_a=-0.192094$, $F_b=-0.181638$, $S=0.491412$, $W_{ab}=0.079562$. Summing over the 24 determinants built from the orbitals of $b$, reference, singles and doubles are $-0.083009$, $-0.007515$ and $-0.000609$. The first two give $H_{ab}=-0.090524$ and all three give $\langle a|\hat H|b\rangle=-0.091133$. The exchanged rule gives $H_{ba}=-0.090397$, with $D_{ba}=-0.000736$.

For an approximate functional $E_x$ is not $\langle\Phi_x|\hat H|\Phi_x\rangle$, this expansion does not apply, and the rule is a prescription whose error is not derived here.

## 5. Symmetrisation

Collect $E_a$, $E_b$, $H_{ab}$, $H_{ba}$ in a matrix $\mathbf H=\bar{\mathbf H}+A\mathbf J$, with $\bar{\mathbf H}$ symmetric and $J_{ab}=-J_{ba}=1$:

$$\bar H=\tfrac12(H_{ab}+H_{ba}),\qquad A=\tfrac12\big[(F_b-F_a)S-(V_b-V_a)W_{ab}\big].$$

For a real vector $c^T\mathbf Jc=0$, so the energy $c^T\mathbf Hc/c^T\mathbf Sc$ of a real mixture contains $\bar{\mathbf H}$ alone, which is the reason for the arithmetic mean. A change of basis $\mathbf H\to X^T\mathbf HX$ maps symmetric to symmetric and antisymmetric to antisymmetric matrices, so averaging before or after orthogonalising gives the same result. The off-diagonal element of $X^T\mathbf JX$ is $X_{aa}X_{bb}-X_{ba}X_{ab}=\det X$. An orthonormal basis has $X^T\mathbf SX=1$, so $(\det X)^2(1-S^2)=1$. With $r=\sqrt{1-S^2}$ the asymmetry is $\pm A/r$ in every such basis. If it is kept, the matrix has diagonal $h_1,h_2$ and off-diagonal $c\pm A/r$, and its characteristic polynomial gives

$$\mathrm{gap}^2=(h_1-h_2)^2+4c^2-4A^2/r^2 .$$

The gap changes at second order in $A$, and the roots turn complex if the last term wins.

Sections 2 and 4 show $A=0$ for eigenstates of $\hat H+V\hat W$ and for non-interacting determinants. In Hartree–Fock $H_{ab}+D_{ab}=H_{ba}+D_{ba}$, so

$$A=\tfrac12(D_{ba}-D_{ab}),\qquad \langle a|\hat H|b\rangle-\bar H=\tfrac12(D_{ab}+D_{ba}).$$

The asymmetry sees the difference of the two doubles terms and the error is their mean, so a small $A$ does not imply a small error. In the chain $A=\tfrac12(-0.000736+0.000609)=-6.35\times10^{-5}$, about a tenth of the mean doubles term.

## 6. Löwdin orthogonalisation

Shifting the energy zero by $\gamma$ adds $\gamma$ to $E_x$ and $F_x$ and $\gamma S$ to $\bar H$, so $\bar H$ is not yet a coupling. In an orthonormal basis $\gamma\mathbf S$ becomes $\gamma\mathbf 1$ and drops out of the off-diagonal.

$\mathbf S$ has eigenvalues $1\pm S$ with vectors $(1,\pm1)/\sqrt2$. So $X=\mathbf S^{-1/2}$ has diagonal $p$ and off-diagonal $q$ with $p\pm q=(1\pm S)^{-1/2}$. Multiplying the two relations, and adding and subtracting their squares, gives $p^2-q^2=1/r$, $p^2+q^2=1/r^2$, $2pq=-S/r^2$. For any symmetric $\mathbf Y$, the product $X\mathbf YX$ has off-diagonal $pq(Y_{aa}+Y_{bb})+(p^2+q^2)Y_{ab}$ and diagonal difference $(p^2-q^2)(Y_{aa}-Y_{bb})$. Therefore

$$H^L=\frac{\bar H-S(E_a+E_b)/2}{1-S^2},\qquad \Delta^L=\frac{E_a-E_b}{r}.$$

Inserting $\bar H=\tfrac12(F_a+F_b)S-\tfrac12(V_a+V_b)W_{ab}$ and $F=E+VN$ removes the total energies:

$$H^L=\frac{S(V_aN_a+V_bN_b)-(V_a+V_b)W_{ab}}{2(1-S^2)} .$$

Any real orthonormal pair in the span of $a$ and $b$ has coefficients $XR$ with $R$ orthogonal, and the summed squared distance to $a,b$ is $4-2\,\mathrm{tr}(R^T\mathbf S^{1/2})$. For a rotation by $\theta$ the trace is $\cos\theta\,(\sqrt{1+S}+\sqrt{1-S})$; for a reflection the equal diagonals cancel and it is at most $\sqrt{1+S}-\sqrt{1-S}$. The Löwdin pair, $\theta=0$, is the closest one.

The limit: in section 1, $(E_a+E_b)/2=-\tau\sin\Sigma\cos\delta$, so $H^L=-\tau\sin\Sigma(1-\cos^2\delta)/(1-\cos^2\delta)=-\tau\sin\Sigma$. This equals the site hopping $-\tau$ when $\Sigma=\pi/2$, that is $N_a=-N_b$, and is smaller in size otherwise.

## 7. The weight basis

Solving $\mathbf Wc=n\mathbf Sc$, with $\mathbf W$ built from $N_a,N_b,W_{ab}$, gives an orthonormal pair and hence a rotation of the Löwdin pair: $a'=\cos\theta\,a_L+\sin\theta\,b_L$, $b'=-\sin\theta\,a_L+\cos\theta\,b_L$. Expanding for a symmetric $\mathbf Y$ with diagonal difference $\Delta Y$,

$$Y'_{ab}=Y_{ab}\cos2\theta-\tfrac12\Delta Y\sin2\theta,\qquad \Delta Y'=\Delta Y\cos2\theta+2Y_{ab}\sin2\theta .$$

Set $W'_{ab}=0$ with the Löwdin elements of $\mathbf W$ from section 6 and $\bar N=(N_a+N_b)/2$:

$$\tan2\theta=\frac{2(W_{ab}-S\bar N)}{(N_a-N_b)\,r},\qquad H^W=H^L\cos2\theta-\tfrac12\Delta^L\sin2\theta ,$$

on the branch $|2\theta|<\pi/2$. Since $d\Delta W'/d\theta=4W'_{ab}$, this angle makes the charge difference stationary, and on this branch $\Delta W'$ takes its maximum $\sqrt{\Delta W^2+4W_{ab}^2}$ in Löwdin elements. The eigenvalues bound every Rayleigh quotient, so $n_+\ge N_a$ and $n_-\le N_b$. The combination $\Delta Y^2+4Y_{ab}^2$ is unchanged by the rotation, so both bases give the adiabatic gap $\Delta E=\sqrt{(\Delta^L)^2+4(H^L)^2}$. Rotating instead from the adiabatic states $1,2$, where $\mathbf H$ is diagonal, the same formulas give the fragment-charge-difference form

$$|H^W|=\frac{\Delta E\,|W_{12}|}{\sqrt{(W_{11}-W_{22})^2+4W_{12}^2}} .$$

The limit: in section 1 the Löwdin states lie at $\pm\pi/4$ about the bisector, at $\phi=\Sigma/2\mp\pi/4$, so $\Delta^L=2\tau\cos\Sigma$. The eigenstates of $W$ are the sites, reached with $2\theta=\pi/2-\Sigma$. Then $H^W=-\tau\sin^2\Sigma-\tau\cos^2\Sigma=-\tau$ for any pair of targets.

A bias $\hat H\to\hat H+\lambda\hat W$ separates the two schemes. The combination $\hat H+V\hat W$ is restored by $V_x\to V_x-\lambda$, so the states, $F_x$, $S$, $W_{ab}$, $A$ and $\theta$ stay fixed, and $\bar{\mathbf H}$ gains $\lambda\mathbf W$. That is diagonal in the weight basis, so $H^W$ is unchanged, while $H^L$ gains $\lambda(W_{ab}-S\bar N)/(1-S^2)$. In the Hartree–Fock chain with $\lambda=0.03$ the gain is $0.03\,(0.079562-0.024571)/0.758514=0.002175$, and $H^L$ moves from $-0.016974$ to $-0.014799$ while $H^W$ stays at $-0.017866$.

For the fully diagonalised chain, $1-S^2=0.75628$ and $r=0.86964$. Then $H^L=(-0.096730+0.083645)/0.75628=-0.01730$, $\Delta^L=0.019117/0.86964=0.02198$, $\tan2\theta=2(0.081942-0.024684)/(1.7\times0.86964)=0.07746$, $\theta=0.03865$, and $H^W=-0.01725-0.00085=-0.01810$, with $n_\pm=0.993,\,-0.968$ and $\Delta E=0.04099$. Here $\bar{\mathbf H}$ is the true matrix of $\hat H$, so the lower root $-0.181388$ is an upper bound to the ground-state energy $-0.181450$. With determinants in the rule that argument is lost.

An error in $\bar H$ enters $H^L$ multiplied by $1/(1-S^2)$ and $H^W$ by $\cos2\theta/(1-S^2)$, so an error of fixed size is amplified as $S\to1$. An error $\delta V_b$ in a multiplier, with $F_b=E_b+V_bN_b$, is milder: it changes $\bar H$ by $\tfrac12\delta V_b(N_bS-W_{ab})$, which is of first order in $t$, so its effect on $H^L$ grows only as $1/r$. The doubles term is not of fixed size either: normalisation of $\Phi_a$ gives $1/S^2=1+\sum_{ip}t_{ip}^2+\dots$, so $1-S^2$ and $D_{ab}$ are both of second order in $t$ and their ratio stays finite. In section 1 the couplings remain $-\tau\sin\Sigma$ and $-\tau$ in this limit.

## 8. Mirror symmetry

Let an operation $\hat R$ with $\hat R^2=1$ commute with $\hat H$ and reverse $\hat W$, let $N_b=-N_a$, and let $b=\pm\hat Ra$. Then $E_a=E_b$, $V_a=-V_b$, $F_a=F_b$, and $\langle a|\hat W|b\rangle=\langle Ra|\hat R\hat W\hat R^{-1}|Rb\rangle=-\langle b|\hat W|a\rangle$, so $W_{ab}=0$. Hence $A=\theta=0$ and

$$H^L=H^W=\frac{S\,V_bN_b}{1-S^2}.$$

In section 1 with $\phi=\pi/4\mp\chi$: $S=\cos2\chi$, $N_b=-\sin2\chi$, $V_b=\tau\tan2\chi$, and the result is $-\tau$. In this model $V_b$ diverges and $S\to0$ with a finite product as $|N|\to1$, so near full localisation its coupling is a small overlap times a large multiplier. Here $A=0$ holds by symmetry whatever the size of $D_{ab}=D_{ba}$.

## 9. The F$_2^-$ numbers

Atom A sits at $z=-2$ and B at $z=+2$ bohr, the basis is 6-31G, and each electron feels $+\varepsilon z$ with $\varepsilon=0.01$. The weight is the Löwdin population difference $n_A-n_B$, a non-local one-body operator, with $N_a=+1$, $N_b=-1$. The hole is held in the $\sigma$ orbitals by fixing the occupation of each symmetry block; sections 3 to 7 need stationarity of the determinants, not that they be lowest. In each self-consistent cycle, accelerated by DIIS, $V$ is found by a root search on $N(V)$. The PBE integrals use a grid of 40 radial and up to 110 angular points per atom; a denser grid moves the PBE energies, $S$ and $H^L$ by a few $10^{-5}$, so the last digits belong to this grid.

| | UHF | UPBE |
|---|---|---|
| $E_a$ | −198.724430 | −199.277298 |
| $E_b$ | −198.684814 | −199.237822 |
| $V_a$ | −0.485760 | −0.433727 |
| $V_b$ | 0.528094 | 0.473685 |
| $S$ | 0.103296 | 0.157847 |
| $W_{ab}$ | −0.000227 | −0.000085 |

**Hartree–Fock.** With $F_a=-199.210190$ and $F_b=-199.212909$,
$$A=\tfrac12\big[(-0.002719)(0.103296)-(1.013854)(-0.000227)\big]=-2.5\times10^{-5},$$
$$H^L=\frac{(0.103296)(-1.013854)-(0.042334)(-0.000227)}{2\times0.989330}=-0.05292\ \text{Ha}=-1.44\ \text{eV}.$$
The doubles terms, from $t$ and the two-electron integrals, are $D_{ab}=-0.006493$ and $D_{ba}=-0.006544$. They account for the opening numbers: $-20.577683-0.006493=-20.584176$, and half their difference is $A$. Their mean divided by $0.989330$ is $-0.00659$, which takes $H^L$ to $-0.05951$ Ha, or $-1.62$ eV. The Löwdin coupling from the rule is thus too small in size by $0.00659/0.05951=11\%$ of the Löwdin coupling built from the Hamiltonian element between the same determinants, which itself contains no correlation beyond them. The term $4A^2/r^2\approx3\times10^{-9}$ is negligible beside $\Delta E^2=0.1131^2$.

**PBE.** The ket form of section 4, with $\langle a|\hat h_b|b\rangle=-15.410797$ and $\langle b|\hat h_b|b\rangle=-97.157882$, gives $-15.4108+(-102.0799)(0.157847)=-31.5238$, the value of $H_{ab}$. Then
$$H^L=\frac{(0.157847)(-0.907412)-(0.039958)(-0.000085)}{2\times0.975084}=-0.07344\ \text{Ha}=-2.00\ \text{eV},$$
with $\Delta^L=-0.03998$, $\theta=-4.3\times10^{-5}$, $H^W=-0.07345$ and $\Delta E=0.1522$. The larger size compared with Hartree–Fock comes from the larger $S$, partly offset by smaller multipliers. The smallest singular value of the down-spin block of $M$ is $0.1625$ and the product of all the others is $0.9713$, so the spectator orbitals do relax. The asymmetry is of order $10^{-6}$, with digits that depend on the integration grid, and is well below the Hartree–Fock value of $2.5\times10^{-5}$ in size. This ordering belongs to the 6-31G basis: in aug-cc-pVDZ $|A|$ is $1.0\times10^{-3}$ for PBE and $6\times10^{-4}$ for Hartree–Fock.

At zero field $V_b=0.453697$, $S=0.157847$, and section 8 gives $-(0.157847)(0.453697)/0.975084=-0.07344$, with a gap of twice its size, $0.1469$. For PBE the field thus leaves $S$ and $H^L$ unchanged to six decimals. The reflection $z\to-z$ maps $(\varepsilon,a,b)$ to $(-\varepsilon,b,a)$ and reverses $W$, $N$ and $V$. $S$ and $H^L$ are invariant under this map and so are even in $\varepsilon$, changing first at second order if the solutions are smooth in $\varepsilon$. $W_{ab}$, $A$, $\theta$ and $\Delta^L$ change sign and are odd, which makes $H^W-H^L\approx-\Delta^L\theta=-2\times10^{-6}$ second order too. Replacing $z$ by the nuclear position of each atom gives $\varepsilon(-2n_A+2n_B)=-2\varepsilon\hat W$, a bias with $\lambda=-2\varepsilon=-0.02$, predicting a shift $+0.02$ of both multipliers and $E_a-E_b=2\lambda=-0.04$. The table gives $(V_a+V_b)/2=0.01998$ and $E_a-E_b=-0.0395$. By sections 7 and 8 that bias produces no $W_{ab}$, $A$ or $\theta$, so their values come from the remainder of $z$.

These couplings belong to a basis without diffuse or polarisation functions, to two determinants, and to Löwdin populations with targets $\pm1$. They are not converged in the basis, which also redefines the Löwdin weight. Polarisation functions (6-31G*) move the Hartree–Fock values only to $-1.43$ and $-1.61$ eV. Diffuse functions change them strongly: in aug-cc-pVDZ the Hartree–Fock $S$ is $0.212$, the multipliers are $-0.144$ and $0.171$, the rule gives $-0.95$ eV against $-1.45$ eV from the Hamiltonian element, an error of $34\%$ instead of $11\%$, and PBE gives $-2.69$ eV with $S=0.446$. A population scheme that is not merely a rescaling or shift of this weight defines other states, with other $S$, $V_x$ and $W_{ab}$, and in general another coupling.
